# Finite-difference simulation of a Drude metal mask: dispersion, stability and absorption: a program that tests the result

```python
"""Drude metal mask on a Yee grid with an auxiliary polarization equation.

Results under test (p-polarised light, time factor exp(-i w t)):
  * time-step limit  dt < 2/sqrt(8 c^2/h^2 + wp^2), for any damping gamma;
  * surface plasmon  sum_j eps_j sqrt(1+(q_j h/2)^2)/q_j = 0 on the grid,
    which tends to eps_m/q_m + eps_d/q_d = 0 for small pitch h;
  * absorbed energy  sum of gamma |Jmean|^2 / wp^2 closes the energy balance,
    and its value for a slit mask tends to that of a Fourier-modal solution.
Symbols: h pitch (nm), dt step (fs), wp plasma frequency and gamma collision
rate (rad/fs), eps background permittivity, Ex Ez Hy fields, Jx Jz rate of
change of polarization. H is scaled by the vacuum impedance, J by 1/eps0.
Rows run along depth z, columns along x (periodic).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import LinearOperator, eigs, eigsh

C0 = const.c * 1e-6                          # nm/fs
HBAR = const.hbar / const.e * 1e15           # eV fs
WAVELENGTH = 365.0                           # nm
OMEGA = 2 * np.pi * C0 / WAVELENGTH
WP, GAMMA = 15.0 / HBAR, 0.6 / HBAR
N_GLASS, N_RESIST = 1.47, 1.70
FILM, PERIOD, SLIT = 40.0, 180.0, 60.0       # nm
rng = np.random.default_rng(1)


def step_limit(h, wp=WP):
    return 2 / np.sqrt(8 * C0**2 / h**2 + wp**2)


class Grid:
    """Cell arrays eps and wp2; end walls are closed (H=0) or wave ports."""

    def __init__(self, eps, wp2, gamma, h, dt, ports=False):
        nz, nx = eps.shape

        def on_ex(a):
            return (np.vstack((a[:1], a)) + np.vstack((a, a[-1:]))) / 2

        def on_ez(a):
            return (a + np.roll(a, 1, axis=1)) / 2

        self.h, self.dt, self.gamma, self.ports = h, dt, gamma, ports
        self.ex_eps, self.ez_eps = on_ex(eps), on_ez(eps)
        rows = np.nonzero(wp2.any(axis=1))[0]
        self.k0, self.k1 = rows[0], rows[-1] + 1
        self.fx = slice(self.k0, self.k1 + 1)
        self.fz = slice(self.k0, self.k1)
        self.wx, self.wz = on_ex(wp2)[self.fx], on_ez(wp2)[self.fz]
        self.Ex = np.zeros((nz + 1, nx))
        self.Ez, self.Hy = np.zeros((nz, nx)), np.zeros((nz, nx))
        self.Jx, self.Jz = np.zeros_like(self.wx), np.zeros_like(self.wz)
        self.keep = (1 - gamma * dt / 2) / (1 + gamma * dt / 2)
        self.bx = dt * self.wx / (1 + gamma * dt / 2)
        self.bz = dt * self.wz / (1 + gamma * dt / 2)
        self.s = C0 * dt / h
        self.ux, self.uz = self.s / self.ex_eps, self.s / self.ez_eps
        self.cx = dt / self.ex_eps[self.fx]
        self.cz = dt / self.ez_eps[self.fz]
        self.n_top, self.n_end = np.sqrt(eps[0, 0]), np.sqrt(eps[-1, 0])
        self.diff = np.zeros((nz, nx))

    def fields(self):
        return [self.Hy, self.Ex, self.Ez, self.Jx, self.Jz]

    def step(self, incident=0.0):
        Ex, Ez, Hy, d = self.Ex, self.Ez, self.Hy, self.diff
        np.subtract(Ez[:, 1:], Ez[:, :-1], out=d[:, :-1])
        np.subtract(Ez[:, 0], Ez[:, -1], out=d[:, -1])
        d -= Ex[1:] - Ex[:-1]
        d *= self.s
        Hy += d
        self.Jx *= self.keep
        self.Jx += self.bx * Ex[self.fx]
        self.Jz *= self.keep
        self.Jz += self.bz * Ez[self.fz]
        dh = Hy[1:] - Hy[:-1]
        dh *= self.ux[1:-1]
        Ex[1:-1] -= dh
        np.subtract(Hy[:, 1:], Hy[:, :-1], out=d[:, 1:])
        np.subtract(Hy[:, 0], Hy[:, -1], out=d[:, 0])
        d *= self.uz
        Ez += d
        if self.ports:
            g, n = self.n_top / self.s, self.n_top
            Ex[0] = ((g - 1) * Ex[0] - 2 / n * Hy[0]
                     + 4 * incident) / (g + 1)
            g, n = self.n_end / self.s, self.n_end
            Ex[-1] = ((g - 1) * Ex[-1] + 2 / n * Hy[-1]) / (g + 1)
        else:
            Ex[0] -= 2 * self.ux[0] * Hy[0]
            Ex[-1] += 2 * self.ux[-1] * Hy[-1]
        Ex[self.fx] -= self.cx * self.Jx
        Ez[self.fz] -= self.cz * self.Jz

    def randomize(self):
        for a in self.fields():
            a[:] = rng.standard_normal(a.shape)
        self.Jx *= self.wx > 0
        self.Jz *= self.wz > 0


def mask_cells(h, nx, slit, above, below):
    na, nf, nb = (int(round(v / h)) for v in (above, FILM, below))
    ns = int(round(slit / h))
    eps = np.full((na + nf + nb, nx), N_RESIST**2)
    eps[:na] = N_GLASS**2
    eps[na:na + nf, ns:] = 1.0
    wp2 = np.zeros_like(eps)
    wp2[na:na + nf, ns:] = WP**2
    return eps, wp2


# ---------- surface plasmon: eigenvalues of the update itself ----------
def plasmon_equation(w, k, h, dt):
    W, cosine, K = w, 1.0, k
    if h > 0:
        W, cosine = 2 / dt * np.sin(w * dt / 2), np.cos(w * dt / 2)
        K = 2 / h * np.sin(k * h / 2)
    metal = 1 - WP**2 / (W**2 + 1j * GAMMA * W * cosine)
    total = 0
    for eps in (metal, N_RESIST**2):
        q = np.sqrt(K**2 - eps * W**2 / C0**2 + 0j)
        total += eps * np.sqrt(1 + (q * h / 2)**2) / q
    return total


def solve_plasmon(start, k, h=0.0, dt=0.0):
    a, b = start, start * (1 - 1e-3)
    fa, fb = (plasmon_equation(v, k, h, dt) for v in (a, b))
    for _ in range(60):
        if abs(b - a) < 1e-13 * abs(b) or fb == fa:
            break
        a, b, fa = b, b - fb * (b - a) / (fb - fa), fb
        fb = plasmon_equation(b, k, h, dt)
    assert abs(fb) < 1e-6
    return b


def lossless_start(k):
    K, er = (C0 * k)**2, N_RESIST**2
    p = er * WP**2 + K * (1 + er)
    u = (p - np.sqrt(p**2 - 4 * er * K * WP**2)) / (2 * er)
    return np.sqrt(u) - 0.1j * GAMMA


def update_eigenfrequency(h, period, guess):
    nx, nm, nr = (int(round(v / h)) for v in (period, 120, 600))
    eps = np.full((nm + nr, nx), N_RESIST**2)
    eps[:nm] = 1.0
    wp2 = np.zeros_like(eps)
    wp2[:nm] = WP**2
    dt = 0.99 * step_limit(h)
    g = Grid(eps, wp2, GAMMA, h, dt)
    even = np.cos(2 * np.pi * (np.arange(nx) + 0.5) / nx)
    odd = np.sin(2 * np.pi * np.arange(nx) / nx)
    shapes = [even, even, odd, even, odd]
    columns = []
    for target, shape in zip(g.fields(), shapes):
        for row in range(target.shape[0]):
            for a in g.fields():
                a[:] = 0
            target[row] = shape
            g.step()
            columns.append(np.concatenate(
                [a @ s * 2 / nx for a, s in zip(g.fields(), shapes)]))
    matrix = csc_matrix(np.array(columns).T.astype(complex))
    z = eigs(matrix, k=1, sigma=np.exp(-1j * guess * dt),
             return_eigenvectors=False)[0]
    return 1j * np.log(z) / dt, dt


def drude(wp=WP, gamma=GAMMA):
    return 1 - wp**2 / (OMEGA**2 + 1j * gamma * OMEGA)


print("photon energy (eV): %.4f" % (HBAR * OMEGA))
eps_metal = drude()
print("metal permittivity at 365 nm: %.3f %+.3fi"
      % (eps_metal.real, eps_metal.imag))
n_sp = np.sqrt(eps_metal * N_RESIST**2 / (eps_metal + N_RESIST**2))
print("plasmon wavelength at 365 nm light (nm): %.2f"
      % (WAVELENGTH / n_sp.real))
print("plasmon modes: energy and amplitude damping, both in eV")
for period in (180.0, 90.0, 60.0):
    k = 2 * np.pi / period
    smooth = solve_plasmon(lossless_start(k), k)
    errors = []
    for h in (5.0, 2.5):
        found, dt = update_eigenfrequency(h, period, smooth)
        lattice = solve_plasmon(smooth, k, h, dt)
        assert abs(found - lattice) < 2e-5 * abs(lattice)
        errors.append(abs(found - smooth) / abs(smooth))
    assert errors[1] < 0.02 and 3 < errors[0] / errors[1] < 5
    print(" period %3.0f nm: continuum %.4f, %.4f; update %.4f, %.4f"
          % (period, HBAR * smooth.real, -HBAR * smooth.imag,
             HBAR * found.real, -HBAR * found.imag))
    print("   relative error at h=5 and 2.5 nm: %.2e, %.2e; "
          "update vs grid formula: %.0e"
          % (errors[0], errors[1], abs(found - lattice) / abs(lattice)))


# ---------- time-step limit ----------
def growth(eps, wp2, gamma, h, dt, steps=2000):
    g = Grid(eps, wp2, gamma, h, dt)
    g.randomize()
    first = np.abs(g.Ex).max()
    for n in range(steps):
        g.step()
        if n % 50 == 49 and np.abs(g.Ex).max() > 1e12 * first:
            break
    return np.abs(g.Ex).max() / first


H = 2.5
bound = step_limit(H)
vacuum = H / (C0 * np.sqrt(2))
block = np.ones((12, 12))
for gamma in (GAMMA, 10 / bound):
    assert growth(block, WP**2 * block, gamma, H, 0.9995 * bound) < 1e3
    assert growth(block, WP**2 * block, gamma, H, 1.0005 * bound) > 1e10
assert growth(block, WP**2 * block, GAMMA, H, vacuum) > 1e10

eps, wp2 = mask_cells(H, int(round(PERIOD / H)), SLIT, 50, 50)
probe = Grid(eps, wp2, 0.0, H, bound)
weight = np.ones_like(probe.Ex)
weight[[0, -1]] = 0.5
scale = np.sqrt(np.concatenate(((weight * probe.ex_eps).ravel(),
                                probe.ez_eps.ravel())))
split = probe.Ex.size


def curl_operator(v):
    e = np.asarray(v).ravel() / scale
    for a in probe.fields():
        a[:] = 0
    probe.Ex[:] = e[:split].reshape(probe.Ex.shape)
    probe.Ez[:] = e[split:].reshape(probe.Ez.shape)
    probe.step()
    new = np.concatenate((probe.Ex.ravel(), probe.Ez.ravel()))
    return scale * (e - new) / bound**2


operator = LinearOperator((scale.size, scale.size), matvec=curl_operator,
                          dtype=float)
top = eigsh(operator, k=1, which="LA", ncv=60, tol=1e-6,
            v0=rng.standard_normal(scale.size),
            return_eigenvectors=False)[0]
mask_limit = 2 / np.sqrt(top)
glass = N_GLASS * vacuum
assert mask_limit > bound * (1 - 1e-5)
assert growth(eps, wp2, GAMMA, H, 0.999 * mask_limit) < 1e3
assert growth(eps, wp2, GAMMA, H, 1.001 * mask_limit) > 1e10
assert growth(eps, wp2, GAMMA, H, glass) > 1e10
print("time-step limits at h=2.5 nm (as)")
print(" metal bound %.4f, this mask %.4f, vacuum %.4f, glass %.4f"
      % tuple(1e3 * v for v in (bound, mask_limit, vacuum, glass)))

# ---------- energy balance from random fields in a closed box ----------
g = Grid(eps, wp2, GAMMA, H, 0.95 * bound)
g.randomize()
inv_x = np.divide(1, g.wx, out=np.zeros_like(g.wx), where=g.wx > 0)
inv_z = np.divide(1, g.wz, out=np.zeros_like(g.wz), where=g.wz > 0)
# a metal node touching no end wall has full volume
assert g.k0 > 0 and g.k1 < eps.shape[0]
energies, lost = [], 0.0
for n in range(400):
    ex, ez, jx, jz = (a.copy() for a in (g.Ex, g.Ez, g.Jx, g.Jz))
    g.step()
    energies.append(0.5 * (np.sum(weight * g.ex_eps * ex * g.Ex)
                           + np.sum(g.ez_eps * ez * g.Ez)
                           + np.sum(g.Hy**2) + np.sum(g.Jx**2 * inv_x)
                           + np.sum(g.Jz**2 * inv_z)))
    if n > 0:
        lost += g.dt * GAMMA * (np.sum(((jx + g.Jx) / 2)**2 * inv_x)
                                + np.sum(((jz + g.Jz) / 2)**2 * inv_z))
drop = energies[0] - energies[-1]
assert lost > 0 and abs(drop - lost) < 1e-9 * energies[0]
print("closed box: energy lost / start energy %.4f, mismatch %.0e"
      % (lost / energies[0], abs(drop - lost) / energies[0]))


# ---------- exposure with a pulse, read out at 365 nm ----------
def expose(h, nx, slit, duration):
    eps, wp2 = mask_cells(h, nx, slit, 160, 240)
    dt = 0.99 * step_limit(h)
    g = Grid(eps, wp2, GAMMA, h, dt, ports=True)
    steps = 4 * int(duration / dt / 4)
    t = (np.arange(steps) + 0.5) * dt
    pulse = np.exp(-(t - 15)**2 / 18) * np.cos(OMEGA * (t - 15))
    source = np.sum(pulse * np.exp(1j * OMEGA * t)) / 4
    near = slice(g.k1, g.k1 + int(round(65 / h)))
    sums = None
    for n in range(steps):
        g.step(pulse[n])
        if n % 4 == 3:
            views = [g.Ex[0], g.Ex[-1], g.Jx, g.Jz, g.Ex[near], g.Ez[near]]
            if sums is None:
                sums = [np.zeros(v.shape, complex) for v in views]
            phase = np.exp(1j * OMEGA * (n + 1) * dt)
            for total, view in zip(sums, views):
                total += phase * view
    cosine = np.cos(OMEGA * dt / 2)
    first, last, jx, jz, ex, ez = sums
    power = abs(source)**2
    R = np.mean(abs(cosine * first - source)**2) / power
    T = N_RESIST / N_GLASS * np.mean(abs(cosine * last)**2) / power
    heat = 0.0
    for j, w in ((jx, g.wx), (jz, g.wz)):
        metal = w > 0
        heat += np.sum(abs(cosine * j[metal])**2 / w[metal])
    A = GAMMA * h * heat / nx / (C0 * N_GLASS * power)
    return R, T, A, ex / abs(source), ez / abs(source)


def thin_film():
    n1, n2, n3 = N_GLASS, np.sqrt(eps_metal), N_RESIST
    r12, r23 = (n1 - n2) / (n1 + n2), (n2 - n3) / (n2 + n3)
    t12, t23 = 2 * n1 / (n1 + n2), 2 * n2 / (n2 + n3)
    p = np.exp(1j * n2 * OMEGA / C0 * FILM)
    r = (r12 + r23 * p**2) / (1 + r12 * r23 * p**2)
    t = t12 * t23 * p / (1 + r12 * r23 * p**2)
    R, T = abs(r)**2, n3 / n1 * abs(t)**2
    return R, T, 1 - R - T


def modal_mask(orders, slit, metal):
    """Fourier-modal solution of the slit layer, lengths in units of 1/k0."""
    size = 2 * orders + 1
    m = np.arange(-2 * orders, 2 * orders + 1)
    safe = np.where(m == 0, 1, m)
    part = np.where(m == 0, slit / PERIOD,
                    (1 - np.exp(-2j * np.pi * m * slit / PERIOD))
                    / (2j * np.pi * safe))
    index = np.arange(size)[:, None] - np.arange(size)[None, :] + 2 * orders

    def toeplitz(in_slit, in_metal):
        return ((in_slit - in_metal) * part + in_metal * (m == 0))[index]

    er = N_RESIST**2
    kx = np.arange(-orders, orders + 1) * WAVELENGTH / PERIOD
    inverse_b = toeplitz(1 / er, 1 / metal)
    inner = kx[:, None] * np.linalg.inv(toeplitz(er, metal)) * kx
    q2, W = np.linalg.eig(np.linalg.solve(inverse_b, inner - np.eye(size)))
    q = np.sqrt(q2 + 0j)
    V = -1j * inverse_b @ W * q
    X = np.exp(-q * OMEGA / C0 * FILM)

    def outside(n):
        return (1j * np.conj(np.sqrt(kx**2 - n**2 + 0j)) / n**2)[:, None]

    Y1, Y3 = outside(N_GLASS) * W, outside(N_RESIST) * W
    system = np.block([[Y1 - V, (Y1 + V) * X], [(-V - Y3) * X, V - Y3]])
    rhs = np.zeros(2 * size, complex)
    rhs[orders] = 2 / N_GLASS
    both = np.linalg.solve(system, rhs)
    a, b = both[:size], both[size:]
    r0 = (W @ (a + X * b))[orders] - 1
    t0 = (W @ (X * a + b))[orders]
    R, T = abs(r0)**2, N_GLASS / N_RESIST * abs(t0)**2
    return R, T, 1 - R - T


exact = thin_film()
assert np.allclose(modal_mask(10, 0.0, eps_metal), exact, atol=1e-9)
flat = [expose(h, 1, 0.0, 48.0) for h in (5.0, 2.5)]
for run in flat:
    assert abs(1 - run[0] - run[1] - run[2]) < 1e-3
film_errors = [abs(run[2] - exact[2]) for run in flat]
assert film_errors[1] < 0.03 * exact[2]
assert film_errors[1] < 0.4 * film_errors[0]
print("flat film, R T A: formula   %.5f %.5f %.5f" % exact)
print("flat film, R T A: h=5 nm    %.5f %.5f %.5f" % flat[0][:3])
print("flat film, R T A: h=2.5 nm  %.5f %.5f %.5f" % flat[1][:3])

assert PERIOD < WAVELENGTH / N_RESIST        # only the zero order propagates
modal_half = modal_mask(80, SLIT, eps_metal)
modal = modal_mask(160, SLIT, eps_metal)
print("slit mask, R T A: modal, 161 orders  %.4f %.4f %.4f" % modal_half)
print("slit mask, R T A: modal, 321 orders  %.4f %.4f %.4f" % modal)
assert abs(modal[2] - modal_half[2]) < 5e-3
pitches = np.array([10 / 3, 2.5, 2.0])
runs = []
for h in pitches:
    run = expose(h, int(round(PERIOD / h)), SLIT, 100.0)
    runs.append(run)
    print("slit mask, R T A: grid h=%.2f nm     %.4f %.4f %.4f"
          % ((h,) + run[:3]))
    assert abs(1 - run[0] - run[1] - run[2]) < 2e-3
absorbed_h = np.array([run[2] for run in runs])
A_zero = np.polyfit(pitches, absorbed_h, 2)[-1]
mask_errors = abs(absorbed_h - modal[2])
order = np.log(mask_errors[0] / mask_errors[2]) / np.log(
    pitches[0] / pitches[2])
ratio = -eps_metal.real / N_RESIST**2
tau = brentq(lambda v: ratio * np.tan(np.pi * v / 4)
             - np.tan(3 * np.pi * v / 4), 0.2, 0.666)
print("slit mask A extrapolated to h=0: %.4f" % A_zero)
print("error order in h: observed %.2f, lossless corner estimate %.2f"
      % (order, 2 * tau))
fine = runs[-1]
print("Joule loss minus (1-R-T) at h=2 nm: %.1e"
      % (fine[2] - 1 + fine[0] + fine[1]))
assert abs(absorbed_h[2] - absorbed_h[1]) < 0.05
assert mask_errors[2] < mask_errors[1] < mask_errors[0]
assert abs(A_zero - modal[2]) < 0.02

# ---------- near field in the resist ----------
FINE = pitches[-1]
ex, ez = fine[3:]
kappa = np.sqrt((2 * np.pi / PERIOD)**2 - (N_RESIST * OMEGA / C0)**2)
harmonic = abs(np.fft.fft(ex, axis=1)[:, 1])
i30, i60 = int(round(30 / FINE)), int(round(60 / FINE))
measured = np.log(harmonic[i30] / harmonic[i60]) / 30
print("first-harmonic decay length (nm): formula %.2f, grid %.2f"
      % (1 / kappa, 1 / measured))
assert abs(measured / kappa - 1) < 0.02
for depth in (10, 30, 60):
    i = int(round(depth / FINE))
    e = (ez[i - 1] + ez[i]) / 2
    intensity = abs(ex[i])**2 + abs((e + np.roll(e, -1)) / 2)**2
    hi, lo = intensity.max(), intensity.min()
    print(" depth %2d nm: |E/Einc|^2 max %.4f, min %.4f, contrast %.3f"
          % (depth, hi, lo, (hi - lo) / (hi + lo)))

# ---------- absorbed dose and neglected effects ----------
irradiance, seconds = 20.0, 5.0              # mW/cm2, s
dose = irradiance * seconds
absorbed = A_zero * dose
print("lamp %.0f mW/cm2 for %.0f s: dose %.0f, absorbed %.2f mJ/cm2"
      % (irradiance, seconds, dose, absorbed))
effusivity = np.sqrt(1.4 * 2200 * 740)       # fused silica, rough, SI
flux = A_zero * irradiance * 10              # W/m2
print("lamp heating of mask on thick silica (K): %.3f"
      % (2 * flux * np.sqrt(seconds / np.pi) / effusivity))
metal_cm = FILM * 1e-7 * (1 - SLIT / PERIOD)
print("same dose in one short pulse, no heat flow, no melting (K): %.0f"
      % (absorbed * 1e-3 / (2.4 * metal_cm)))
v_fermi = 2.0                                # nm/fs, rough for aluminium
extra = v_fermi / FILM
rough = modal_mask(80, SLIT, drude(gamma=GAMMA + extra))
print("surface scattering adds %.4f eV to damping; modal A %.4f -> %.4f"
      % (HBAR * extra, modal_half[2], rough[2]))
shifted = modal_mask(80, SLIT, drude(wp=0.95 * WP))
print("plasma energy 5%% lower: modal A %.4f -> %.4f"
      % (modal_half[2], shifted[2]))
print("nonlocal screening length (nm): %.3f"
      % (np.sqrt(0.6) * v_fermi / WP))
print("4 nm oxide gap: first-harmonic amplitude loss about %.1f %%"
      % (100 * (1 - np.exp(-4 * kappa))))
# travelling wave only: resist loss also damps the mask resonance, which
# lowers the near field by more than this figure
print("travelling wave, resist loss 0.5 per um over 60 nm: %.1f %%"
      % (100 * (1 - np.exp(-0.5 * 0.060))))
print("checks complete")
```

Output:

```
photon energy (eV): 3.3968
metal permittivity at 365 nm: -17.910 +3.340i
plasmon wavelength at 365 nm light (nm): 197.34
plasmon modes: energy and amplitude damping, both in eV
 period 180 nm: continuum 3.6619, 0.0578; update 3.6639, 0.0578
   relative error at h=5 and 2.5 nm: 2.13e-03, 5.50e-04; update vs grid formula: 6e-09
 period  90 nm: continuum 5.7449, 0.1611; update 5.7522, 0.1615
   relative error at h=5 and 2.5 nm: 4.84e-03, 1.27e-03; update vs grid formula: 3e-11
 period  60 nm: continuum 6.6288, 0.2237; update 6.6391, 0.2244
   relative error at h=5 and 2.5 nm: 5.77e-03, 1.56e-03; update vs grid formula: 8e-14
time-step limits at h=2.5 nm (as)
 metal bound 5.8834, this mask 5.8982, vacuum 5.8966, glass 8.6681
closed box: energy lost / start energy 0.0421, mismatch 1e-15
flat film, R T A: formula   0.88691 0.00432 0.10877
flat film, R T A: h=5 nm    0.88526 0.00431 0.11043
flat film, R T A: h=2.5 nm  0.88647 0.00432 0.10921
slit mask, R T A: modal, 161 orders  0.4298 0.0939 0.4763
slit mask, R T A: modal, 321 orders  0.4303 0.0939 0.4758
slit mask, R T A: grid h=3.33 nm     0.3430 0.0962 0.5607
slit mask, R T A: grid h=2.50 nm     0.3641 0.0953 0.5406
slit mask, R T A: grid h=2.00 nm     0.3770 0.0948 0.5282
slit mask A extrapolated to h=0: 0.4757
error order in h: observed 0.95, lossless corner estimate 1.03
Joule loss minus (1-R-T) at h=2 nm: 1.3e-08
first-harmonic decay length (nm): formula 52.55, grid 52.62
 depth 10 nm: |E/Einc|^2 max 11.2321, min 1.1465, contrast 0.815
 depth 30 nm: |E/Einc|^2 max 4.0339, min 0.7455, contrast 0.688
 depth 60 nm: |E/Einc|^2 max 1.3028, min 0.3717, contrast 0.556
lamp 20 mW/cm2 for 5 s: dose 100, absorbed 47.57 mJ/cm2
lamp heating of mask on thick silica (K): 0.159
same dose in one short pulse, no heat flow, no melting (K): 7432
surface scattering adds 0.0329 eV to damping; modal A 0.4763 -> 0.4896
plasma energy 5% lower: modal A 0.4763 -> 0.6429
nonlocal screening length (nm): 0.068
4 nm oxide gap: first-harmonic amplitude loss about 7.3 %
travelling wave, resist loss 0.5 per um over 60 nm: 3.0 %
checks complete
```
